# Oscillator strength and sum rule of an intersubband transition

**The system.** An electron of effective mass $m$ in one parabolic band is free in the $xy$ plane and confined by impenetrable walls to $0<z<L$. The growth axis is $z$. For light polarised along $z$, the oscillator strength from level 1 to level $n$ is defined as

$$f_{1n}=\frac{2m}{\hbar^2}(E_n-E_1)|z_{1n}|^2,\qquad z_{1n}=\int_0^L\psi_1\,z\,\psi_n\,dz .$$

Level 1 is the initial state, and spin is not counted.

## Part (a)

**Question.** Find the levels, and show which polarisation can drive the transition $1\to2$.

**Answer.** Inside the well $-(\hbar^2/2m)\psi''=E\psi$, with $\psi(0)=\psi(L)=0$. The normalised solutions are

$$\psi_n=\sqrt{\tfrac2L}\sin\frac{n\pi z}{L},\qquad E_n=\frac{\hbar^2\pi^2n^2}{2mL^2},\qquad E_2-E_1=\frac{3\hbar^2\pi^2}{2mL^2}.$$

The full envelope is $\psi_n(z)$ times an in-plane plane wave of wave vector $\mathbf k$. The photon momentum is neglected, so $\mathbf k$ is conserved. Light couples through the momentum component along its field. An in-plane component gives $\hbar k_x\langle\psi_2|\psi_1\rangle$, which vanishes because the levels are orthogonal. In this one-band model the transition therefore needs a field component along $z$, and light at normal incidence is not absorbed by it.

## Part (b)

**Question.** Calculate $f_{12}$ from the dipole, and confirm it from the momentum matrix element.

**Answer.** The identity $2\sin A\sin B=\cos(A-B)-\cos(A+B)$ gives

$$z_{12}=\frac1L\int_0^L z\left[\cos\frac{\pi z}{L}-\cos\frac{3\pi z}{L}\right]dz .$$

For a positive integer $q$, integration by parts has a vanishing boundary term, since $\sin q\pi=0$:

$$\int_0^L z\cos\frac{q\pi z}{L}\,dz=-\frac{L}{q\pi}\int_0^L\sin\frac{q\pi z}{L}\,dz=\frac{L^2}{q^2\pi^2}(\cos q\pi-1).$$

This is $-2L^2/(q^2\pi^2)$ for odd $q$ and zero for even $q$. Hence

$$z_{12}=-\frac{2L}{\pi^2}\left(1-\frac19\right)=-\frac{16L}{9\pi^2},$$

$$f_{12}=\frac{2m}{\hbar^2}\,\frac{3\hbar^2\pi^2}{2mL^2}\,\frac{256L^2}{81\pi^4}=\frac{256}{27\pi^2}\approx0.9607 .$$

The sign of $z_{12}$ depends on the chosen signs of the states and drops out. Width and mass cancel because the energy scales as $1/(mL^2)$ and the squared dipole as $L^2$.

For the second route, $[z,H]=i\hbar p/m$. Taking its matrix element gives $(E_1-E_2)z_{21}=i\hbar p_{21}/m$, so

$$f_{12}=\frac{2|p_{21}|^2}{m(E_2-E_1)} .$$

With $\sin2\theta\cos\theta=\tfrac12(\sin3\theta+\sin\theta)$ and $\int_0^L\sin(q\pi z/L)\,dz=2L/(q\pi)$ for odd $q$,

$$p_{21}=-i\hbar\,\frac{2\pi}{L^2}\int_0^L\sin\frac{2\pi z}{L}\cos\frac{\pi z}{L}\,dz=-i\hbar\,\frac{2\pi}{L^2}\,\frac{4L}{3\pi}=-\frac{8i\hbar}{3L}.$$

Then

$$f_{12}=\frac{2}{m}\,\frac{64\hbar^2}{9L^2}\,\frac{2mL^2}{3\hbar^2\pi^2}=\frac{256}{27\pi^2},$$

in agreement.

## Part (c)

**Question.** Find $f_{1n}$ for every $n>1$.

**Answer.** The same identity now produces cosines with $q=n-1$ and $q=n+1$. For odd $n$ both are even, so $z_{1n}=0$; this is the parity selection rule about the well centre. For even $n$,

$$z_{1n}=-\frac{2L}{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]=-\frac{8nL}{\pi^2(n^2-1)^2}.$$

Since $(2m/\hbar^2)(E_n-E_1)=(n^2-1)\pi^2/L^2$,

$$f_{1n}=\frac{64n^2}{\pi^2(n^2-1)^3}\qquad(n\text{ even}).$$

At large $n$ this falls as $64/(\pi^2n^4)$.

## Part (d)

**Question.** Derive the sum of all strengths from level 1, confirm it by summing part (c), and find how much remains after $1\to2$.

**Answer.** From $[H,z]=-i\hbar p/m$ and $[z,p]=i\hbar$ follows $[z,[H,z]]=\hbar^2/m$. Written out, the double commutator is $2zHz-z^2H-Hz^2$. Both $z\psi_1$ and $z^2\psi_1$ vanish at the walls, so $H$ may act to the left without boundary terms. The expectation value in $\psi_1$ is

$$\frac{\hbar^2}{m}=2\langle zHz\rangle-2E_1\langle z^2\rangle=2\sum_n(E_n-E_1)|z_{1n}|^2 ,$$

where the last step inserts the complete set $\psi_n$. Multiplication by $m/\hbar^2$ gives $\sum_nf_{1n}=1$.

For the direct sum, put $a=1/(n-1)$ and $b=1/(n+1)$. Then $ab=1/(n^2-1)=(a-b)/2$ and $a+b=2n/(n^2-1)$, so

$$\frac{n^2}{(n^2-1)^3}=\frac{(a+b)^2ab}{4}=\frac{a^3b+2a^2b^2+ab^3}{4}.$$

Repeated use of $ab=(a-b)/2$ gives

$$a^3b=\tfrac12a^3-\tfrac14a^2+\tfrac14ab,\qquad ab^3=\tfrac14ab-\tfrac14b^2-\tfrac12b^3,$$

$$2a^2b^2=\tfrac12(a-b)^2=\tfrac12a^2-ab+\tfrac12b^2 .$$

Adding them,

$$\frac{n^2}{(n^2-1)^3}=\frac14\left[\frac{a^3-b^3}{2}+\frac{a^2+b^2}{4}-\frac{ab}{2}\right].$$

For $n=2,4,6,\dots$ the values of $1/a$ are $1,3,5,\dots$ and those of $1/b$ are $3,5,7,\dots$. The differences telescope: $\sum(a^3-b^3)=1$ and $\sum ab=\tfrac12\sum(a-b)=\tfrac12$.

The squares need $\sum_{q\,\rm odd}1/q^2$. Expand the constant function 1 in the $\psi_q$: its coefficients are $\sqrt{2/L}\;2L/(q\pi)$ for odd $q$ and zero for even $q$. Its squared norm is $L$, so $L=\sum_{q\,\rm odd}8L/(q^2\pi^2)$, and the required sum is $\pi^2/8$. Thus $\sum(a^2+b^2)=\pi^2/4-1$, and

$$\sum_{n\,\rm even}\frac{n^2}{(n^2-1)^3}=\frac14\left[\frac12+\frac{\pi^2}{16}-\frac14-\frac14\right]=\frac{\pi^2}{64}.$$

The factor $64/\pi^2$ turns this into 1, as required. The remainder is

$$1-\frac{256}{27\pi^2}\approx0.0393,$$

or 3.9 percent of the sum. The transition $1\to4$ takes 0.0307, which is 78 percent of the remainder; $1\to6$ takes 0.0054, and all higher levels together 0.0031.

## Part (e)

**Question.** Use the position variance to explain why one transition dominates.

**Answer.** Completeness gives $\sum_{n\ge2}|z_{1n}|^2=\langle z^2\rangle-\langle z\rangle^2$. With $u=z-L/2$, the density is $\psi_1^2=[1+\cos(2\pi u/L)]/L$. Two integrations by parts give $\int_{-L/2}^{L/2}u^2\cos(2\pi u/L)\,du=-L^3/(2\pi^2)$, so the variance is

$$L^2\left(\frac1{12}-\frac1{2\pi^2}\right)\approx0.03267\,L^2 .$$

The single term $|z_{12}|^2=(0.18013L)^2$ supplies 99.3 percent of it. The function $u\psi_1$ is odd about the centre and vanishes at the walls, and it is nearly proportional to $\psi_2$. The other levels hold 0.7 percent of the squared dipole but 3.9 percent of the strength, because $f$ weights each term by its transition energy. For $1\to4$ that energy is $15/3=5$ times the energy of $1\to2$.

## Part (f)

**Question.** Evaluate the ideal model for a GaAs well with $L=12$ nm and $m=0.067\,m_0$, where $m_0$ is the free-electron mass.

**Answer.** The energy formula gives $E_1=39.0$ meV and $E_2=4E_1=155.9$ meV. The transition energy is $3E_1=116.9$ meV, a wavelength of 10.6 µm. The dipole length is $0.18013\times12\ \text{nm}=2.16$ nm. Because $\hbar^2/m=2L^2E_1/\pi^2$, the strength can be recovered from these values:

$$f_{12}=\pi^2\,\frac{E_2-E_1}{E_1}\,\frac{|z_{12}|^2}{L^2}=\pi^2\times3\times(0.18013)^2=0.961 .$$

If $m_0$ replaces $m$ in the definition, the same transition has strength $0.9607/0.067=14.3$. The sum becomes $1/0.067=14.9$, so the fraction taken by $1\to2$ is unchanged.

## Part (g)

**Question.** The barriers are AlGaAs, of height $V=0.25$ eV and mass $m_b=0.092\,m_0$. How do the transition energy and strength change?

**Answer.** Inside the well $k=\sqrt{2mE}/\hbar$; outside, the states decay with $\kappa=\sqrt{2m_b(V-E)}/\hbar$. Continuity of $\psi$ and of $\psi'/\text{mass}$ at the interfaces gives

$$\frac km\tan\frac{kL}2=\frac\kappa{m_b}\ \ (\text{level 1}),\qquad -\frac km\cot\frac{kL}2=\frac\kappa{m_b}\ \ (\text{level 2}).$$

As $V\to\infty$, the solutions tend to $kL/2=\pi/2$ and $\pi$, the hard-wall values. For the finite barrier they are $E_1=23.2$ and $E_2=91.9$ meV. The transition energy is 68.7 meV, 41 percent below the ideal value, and the wavelength is 18.0 µm. A numerical diagonalisation gives $f_{12}=0.967$, only 0.7 percent above the ideal value.

Setting $m_b=m$, with the other parameters fixed, separates the two causes. The energy is then 71.8 meV and $f_{12}=0.977$, so most of the energy change comes from the finite height. The energy falls while the dipole lengthens, and the two changes nearly cancel in $f$. With equal masses the sum is still 1. No term from the lowest level is negative, so $f_{12}$ cannot exceed 1.

For unequal masses the kinetic energy is $p\,[1/2m(z)]\,p$, whose double commutator with $z$ is $\hbar^2/m(z)$. With the well mass kept in the definition of $f$,

$$\sum_nf_{1n}=m\left\langle\frac1{m(z)}\right\rangle_{\!1}=0.994 .$$

It lies below 1 because part of $\psi_1$ is in the heavier barrier. The remainder after $1\to2$ is 0.027.

## Part (h)

**Question.** Estimate the effects of a nonparabolic band, of the electrons' own oscillating field, and of temperature. Take a gap $E_g=1.5$ eV, relative permittivity 12.9 and sheet density $n_s=5\times10^{11}\ \text{cm}^{-2}$.

**Answer.** *Nonparabolicity.* Two bands separated by $E_g$ and coupled by $c$ satisfy $E(E+E_g)=c^2$. Choosing $c^2=E_g\hbar^2k^2/(2m)$ gives the mass $m$ at small $k$, and then

$$E\left(1+\frac E{E_g}\right)=\frac{\hbar^2k^2}{2m}.$$

At the fixed hard-wall values $k=n\pi/L$, the transition energy falls from 116.9 to 104.4 meV, or by 10.7 percent. This figure belongs to the hard-wall levels. In the finite well of part (g) the levels lie lower, and the change is smaller. Match $\psi$ and $\psi'/m(E)$, with $m(E)=m(1+E/E_g)$ in the well and the same form in the barrier, measured there from the barrier band edge. For a barrier gap between 1.5 and 1.87 eV the transition energy then falls by only 3.2 to 3.4 percent, and by 4.3 percent if the barrier is kept parabolic. If the dipole were also held fixed, $f_{12}$ would fall by the same fraction; the dipole of the coupled bands is not calculated here.

*Oscillating field.* Let all electrons start in level 1 and acquire a small admixture $c(t)$ of level 2. The density change is $2n_s\,\mathrm{Re}(c)\,\psi_1\psi_2$. Define $G(z)=\int_0^z\psi_1\psi_2\,dz'$, which vanishes at both walls. By Gauss's law the electron's potential energy $U$ obeys

$$\frac{dU}{dz}=-\frac{2e^2n_s\mathrm{Re}(c)}{\varepsilon}G ,$$

where $\varepsilon$ is the permittivity. Integration by parts then gives

$$\langle\psi_2|U|\psi_1\rangle=\int_0^LG'U\,dz=\frac{2e^2n_s\mathrm{Re}(c)}{\varepsilon}S,\qquad S=\int_0^LG^2dz .$$

With $E=E_2-E_1$ and $c=u+iv$, the equation $i\hbar\dot c=Ec+\langle\psi_2|U|\psi_1\rangle$ separates into

$$\hbar\dot u=Ev,\qquad \hbar\dot v=-\left(E+\frac{2e^2n_sS}{\varepsilon}\right)u .$$

This is an oscillator of energy

$$E'=E\sqrt{1+\alpha},\qquad \alpha=\frac{2e^2n_sS}{\varepsilon E}.$$

Here $G=[\sin(\pi z/L)-\tfrac13\sin(3\pi z/L)]/\pi$, so $S=(L/2\pi^2)(1+\tfrac19)=5L/(9\pi^2)=0.675$ nm. Then $\alpha=0.081$ and $E'=116.92\sqrt{1.081}=121.6$ meV, an upward shift of 4.0 percent. A mean-field response calculation with many levels gives the same shift to the digits quoted. Exchange is left out of both. So is the static field of the same electrons, which is not small by comparison. If the donors lie outside the well, first-order perturbation theory changes $E_2-E_1$ by $-5e^2n_sL/(16\pi^2\varepsilon)\approx-2.7$ meV, which is $9/16$ of the first-order depolarisation shift $e^2n_sS/\varepsilon$ and of opposite sign. Exchange is of similar size. In the local-density approximation it lowers the resonance by about 2.6 meV through the oscillating density and raises the level spacing by about 1.3 meV. With all these terms the resonance lies near 117.7 meV, less than 1 percent above the bare value, so the 4.0 percent is the depolarisation term alone and not the net shift. All these values are for hard walls. In the finite well with unequal masses $E$ is smaller and $S$ grows to 0.875 nm, which raises $\alpha$ to 0.18 and the depolarisation shift to 8.6 percent; the first-order static shift becomes $-3.7$ meV.

*Temperature.* Each subband is given the constant density of states $m/(\pi\hbar^2)$ of the well mass, including spin. Integrating the Fermi function, with chemical potential $\mu$, gives

$$n_i=\frac{mk_BT}{\pi\hbar^2}\ln\left(1+e^{(\mu-E_i)/k_BT}\right),\qquad \sum_in_i=n_s .$$

For the three lowest levels of the finite well with unequal masses, level 2 holds 0.016 percent of the electrons at 77 K and 8.6 percent at 300 K. Stimulated emission from level 2 cancels part of the absorption, so the net signal scales as $(n_1-n_2)/n_s$. This is 0.9997 at 77 K and 0.826 at 300 K. The loss at 300 K comes from the populations. With unequal masses the levels also depend on the in-plane wave vector, because the heavier barrier raises the in-plane mass by 0.6 percent in level 1 and 2.5 percent in level 2. Keeping this changes the 300 K figures to 8.8 percent and 0.823, lowers the mean transition energy by 0.6 meV, and moves $f_{12}$ by less than 0.001. Nonparabolicity acts in the plane as well and is the larger effect. With the energy-dependent masses above and a barrier gap of 1.87 eV, the in-plane masses rise by 3 and 12 percent in total, the 300 K figures become 9.8 percent and 0.80, and the mean transition energy falls by 2.3 meV. States above the barrier change 0.826 to 0.825 for barriers 30 to 50 nm thick. The GaAs mass is also lower at room temperature, near $0.063\,m_0$; with well and barrier masses of $0.063\,m_0$ and $0.088\,m_0$ and constant densities of states, the figures are 7.9 percent and 0.84. The loss at 300 K is therefore 16 to 20 percent, depending on these choices.

**Comparison with a real device.** The parameters are rough typical values for GaAs/AlGaAs infrared structures. The assumption that fails most clearly is the impenetrable wall: it would place the absorption at 10.6 µm, whereas the finite-barrier model gives about 18 µm. That value is the bare level spacing and contains none of the corrections of part (h). A detector for 10 µm would need a narrower well at this barrier height. In the finite well, level 2 lies about 0.16 eV below the barrier top, so an excited electron does not escape freely. If the upper level is raised towards the barrier top to help escape, it spreads into the barriers, and the hard-wall strength should not be carried over without a new calculation. Bands are taken flat throughout, without applied field or static band bending. The numerical output below lists the parameters and the main values. It does not contain the finite-well nonparabolic and depolarisation figures, the static-field and exchange estimates, or the refinements of the populations.

## Numbers as computed

```
well width: 12.0 nm
well mass: 0.067 m0; barrier mass: 0.092 m0
barrier height: 0.25 eV; gap: 1.50 eV
relative permittivity: 12.9
sheet density: 5.0e+11 cm^-2
infinite well E1: 38.97 meV
infinite well E2: 155.90 meV
infinite well E2-E1: 116.92 meV
infinite well wavelength: 10.60 um
dipole length |z12|: 2.1615 nm
|z12|/L: 0.18013
f12 = 256/(27 pi^2): 0.960675
f12 from grid diagonalisation: 0.960664
sum of f1n, even n to 20000: 1.000000000
remainder 1-f12: 0.039325
f14: 0.030742; f16: 0.005445
left beyond n=6: 0.003139
share of remainder in 1->4: 78.2 %
position variance / L^2: 0.032673
share of variance in 1->2: 99.30 %
f12 with free mass in definition: 14.34
finite well, equal masses: E1 24.72, E2 96.47 meV
  E2-E1: 71.75 meV; change -38.6 %
  wavelength: 17.28 um
  f12: 0.9765; change 1.65 %
  sum of f1n: 1.0000; left after 1->2: 0.0235
  level-2 probability in barriers: 9.4 %
finite well, unequal masses: E1 23.21, E2 91.92 meV
  E2-E1: 68.71 meV; change -41.2 %
  wavelength: 18.04 um
  f12: 0.9673; change 0.69 %
  sum of f1n: 0.9941; left after 1->2: 0.0269
  level-2 probability in barriers: 9.0 %
nonparabolic estimate E2-E1: 104.37 meV; change -10.7 %
depolarisation length S: 0.6755 nm; alpha: 0.0810
depolarised E2-E1, two levels: 121.57 meV
upward shift: 3.97 %; many-level: 3.97 %
77 K: n2/ns 1.63e-04; (n1-n2)/ns 0.9997
300 K: n2/ns 8.65e-02; (n1-n2)/ns 0.8257
```
